Hard-cube model: energy transfer and trapping threshold for water molecules on copper

THE PASSAGE

A molecule of mass m and kinetic energy E strikes a flat surface at the angle θ from the surface normal, so grazing incidence means θ near π/2. The surface consists of cubes of mass M that move along the normal. Put μ = m/M with 0 < μ < 1, and call En = E cos²θ the normal energy. The surface temperature is Ts, and k is Boltzmann's constant.

(1) Without attraction, and for a molecule that is fast compared with the thermal motion of the cube, the mean normal energy after one collision is
⟨En′⟩ = ((1 − μ)/(1 + μ))² En + 2μ(2 − μ) kTs/(1 + μ)².

(2) With a square well of depth D in front of the surface, and with the cube at rest, the molecule is trapped if
En = E cos²θ < 4μD/(1 − μ)².

The comments below supply the steps between the model and these two lines. Velocities are counted positive outward, away from the solid. The molecule arrives with velocity −u, where u > 0 and En = ½mu². The cube has velocity V. Two abbreviations recur: a = (1 − μ)/(1 + μ) and b = 2/(1 + μ).


FIRST DERIVATION: VELOCITIES AND A COLLISION-WEIGHTED AVERAGE

Comment 1, at "normal energy".
The face of the cube is smooth and parallel to the surface, so its force on the molecule points along the normal. The tangential momentum is therefore conserved, and the tangential energy E sin²θ passes through the collision unchanged. What remains is a collision of two bodies on a line. A directly reflected molecule delivers no tangential momentum to the wall, so its tangential momentum accommodation is zero in this model.

Comment 2, at "after one collision".
Let u′ and V′ be the velocities of molecule and cube after impact. Momentum conservation reads
−m u + M V = m u′ + M V′.
In an elastic collision the relative velocity reverses:
u′ − V′ = u + V.
Insert V′ = u′ − u − V in the first line and collect terms:
(m + M) u′ = (M − m) u + 2M V.
Division by M + m gives
u′ = a u + b V.

Comment 3, at "mean".
The mean is taken over collisions, and collisions do not sample the cube velocities evenly. Let the beam have number density n. During dt, a face of area S moving at V meets the molecules in a column of length (u + V) dt, which are n S (u + V) dt in number. The cube velocities found at impact are thus distributed as (u + V) f(V) for V > −u. A face that recedes faster than u is not reached. Here f is the Maxwell distribution for one direction, a Gaussian of mean zero and variance σ² = kTs/M.

Comment 4, at "fast".
Fast means u ≫ σ. The integrals over V may then be extended from V > −u to all V, because the added parts are bounded by a polynomial in u/σ times exp(−u²/2σ²), apart from fixed powers of σ. The normalising integral becomes
∫ (u + V) f dV = u.
With the odd moments of f equal to zero, the collision averages are
⟨V⟩ = σ²/u and ⟨V²⟩ = σ².
The mean ⟨V⟩ tends to zero for large u, yet it has to be kept. In the square of u′ it is multiplied by u, and the product is σ², of the same order as ⟨V²⟩.

Comment 5, at "2μ(2 − μ)".
Square u′ and average:
⟨u′²⟩ = a²u² + 2ab u⟨V⟩ + b²⟨V²⟩ = a²u² + (2ab + b²) σ².
The bracket is
2ab + b² = [4(1 − μ) + 4]/(1 + μ)² = 4(2 − μ)/(1 + μ)².
Multiply by m/2 and use mσ² = μkTs:
⟨En′⟩ = a²En + 2μ(2 − μ) kTs/(1 + μ)².
This is (1). If the weight u + V were left out, the term 2ab would be missing and the thermal part would come out as 2μkTs/(1 + μ)². The factor 2 − μ is thus the trace of the collision weight.

Comment 6, at "square well".
The well has a flat bottom and an edge parallel to the surface. At the edge the force is again normal, so the tangential motion is still unchanged. The normal speed grows from u to w, with
½mw² = En + D.
The cube is at rest, so comment 2 with w in place of u and V = 0 gives the outward speed w′ = a w. The molecule fails to climb out if ½mw′² < D, that is, if
a²(En + D) < D.
Since μ < 1, a² is positive and may be divided out:
En < D(1 − a²)/a².
With 1 − a² = 4μ/(1 + μ)² this becomes
En < 4μD/(1 − μ)²,
which is (2).

Comment 7, at "trapped".
A molecule that fails at the edge is turned back and strikes the surface again. Let every cube it meets be at rest. Each impact then multiplies the normal kinetic energy in the well by a² < 1. An energy that was below D after the first impact stays below D after all later ones, so one failure settles the matter.


SECOND DERIVATION: ARRIVAL TIMES AND ENERGY EXCHANGED

Comment 8, at "mean", once more.
The collision average can be found from a clock instead of a column of gas. Let the cube oscillate with angular frequency ω and speed amplitude s, so that its face is at z = (s/ω) sin ωt and moves at V = s cos ωt. A molecule that would cross z = 0 at time t₀ follows the path −u(t − t₀). It meets the face at the time t for which z(t) = −u(t − t₀), hence
t₀ = t + z(t)/u and dt₀ = (1 + V/u) dt.
For s < u the factor 1 + V/u is positive, so each t₀ belongs to one t, and a full period of t₀ corresponds to a full period of t. The beam is steady, so the times t₀ are spread evenly. The average of any function F(V) over arriving molecules is therefore the time average of (1 + V/u) F(V) over one period.

Comment 9, at "energy transfer".
The centre of mass moves at
C = (V − μu)/(1 + μ).
Seen from it, the elastic collision reverses the velocity of the molecule. The velocity therefore changes from −u to 2C + u, and the molecule gains the energy
ΔE = ½m[(2C + u)² − u²] = 2mC(C + u).
Since C + u = (u + V)/(1 + μ),
ΔE = 2m(u + V)(V − μu)/(1 + μ)².

Comment 10, at "kTs".
By comment 8 the mean gain for one oscillator is the time average of
(1 + V/u) ΔE = 2m(u + V)²(V − μu)/[u(1 + μ)²].
Expand the product:
(u + V)²(V − μu) = −μu³ + (1 − 2μ)u²V + (2 − μ)uV² + V³.
Over a period V and V³ average to zero, and V² averages to s²/2. Hence
mean of ΔE = [−2μmu² + (2 − μ)ms²]/(1 + μ)².
Next comes the average over amplitudes. Every oscillator with s < u receives the same number of molecules per unit time, because the t₀ are evenly spread whatever s may be. No further weight enters. A classical oscillator has the energy ε = ½Ms², distributed as exp(−ε/kTs), with the mean kTs. The fraction with s > u is exp(−u²/2σ²), which vanishes in the fast limit. So the mean of ms² is 2μkTs, and with mu² = 2En
⟨ΔE⟩ = [−4μEn + 2μ(2 − μ)kTs]/(1 + μ)².
Add En and use 1 − 4μ/(1 + μ)² = a². The result is (1) again.

Comment 11, at "4μD/(1 − μ)²".
For the threshold, count the energy from the level outside the well. The normal motion has the energy En on arrival and keeps it on entering the well, where En + D is kinetic. With a cube at rest, comment 9 with w in place of u gives the loss
−ΔE = 2mμw²/(1 + μ)² = 4μ(En + D)/(1 + μ)².
The normal motion is bound if the loss exceeds En:
4μ(En + D) > (1 + μ)²En.
Move the terms in En to one side, where (1 + μ)² − 4μ = (1 − μ)²:
4μD > (1 − μ)²En.
This is (2), reached without the outgoing speed.


WHAT EACH ROUTE ASSUMES

Comment 12, on the common ground.
Both routes take the molecule as a point mass without rotation or vibration, the face as flat and smooth, and the impact as elastic and instantaneous. Both treat the cube classically, take μ < 1 and follow one collision. For (2) both use a well whose edge is fixed in space, and a cube at rest.

Comment 13, on the first route.
It assumes that the cube velocity is Gaussian with variance kTs/M and independent of the arriving molecule, and that the gas in front of the face has uniform density. It uses no path and no spring for the cube. Its fast limit is the extension of the velocity integrals to V < −u.

Comment 14, on the second route.
It assumes a harmonic path, evenly spread arrival times and an oscillator energy with the canonical distribution. Because the impact is instantaneous, the spring gives no impulse during it, and ω drops out. Its fast limit is the neglect of oscillators with s > u. For a single oscillator with s < u, the mean gain in comment 10 needs no limit at all.


COMMENTS ON USE AT GRAZING INCIDENCE

Comment 15, at "mass M".
Take m = 18.015 amu for H₂O, and let the cube have the assumed mass of one copper atom, M = 63.546 amu. Then μ = 0.283, a² = 0.312, and the threshold lies at En = 2.21 D. The numbers that follow belong to this model.

Comment 16, at "E cos²θ".
Let E = 1 eV and θ = 75°, with an assumed well depth D = 0.1 eV. The normal energy is 0.0670 eV, and the threshold is 0.221 eV, so the molecule is trapped by a cube at rest. At this E the threshold is crossed at θ = 62.0°, and trapping occurs at angles closer to grazing than that.

Comment 17, at "trapped", once more.
Trapping here concerns the normal motion. After the first impact in comment 16 the normal energy, counted from outside the well, is −0.0480 eV. The tangential energy is untouched, and the total energy of the molecule is still 0.885 eV. The molecule is held near the surface while it slides along it, and the further smooth impacts of comment 7 do not slow that sliding.

Comment 18, at "fast", once more.
At fixed E the normal speed u is proportional to cos θ, so the condition u ≫ σ becomes harder to meet as θ approaches π/2. Let Ts = 300 K and remove the well. For the beam of comment 16, u = 847 m/s and σ = 198 m/s, a ratio of 4.28. Formula (1) gives ⟨En′⟩ = 0.0361 eV. The integrals restricted to V > −u give the same value within one part in ten thousand.

Comment 19, at "after one collision", once more.
A second condition hides in these words. By comment 2 the molecule still moves inward after impact if V < −(1 − μ)u/2, and it must then collide again. To count such cases, write x = V/σ and R = u/σ. In the fast limit the fraction of collisions with x below a value X is
P(X, R) = ½[1 + erf(X/√2)] − exp(−X²/2)/(R√(2π)),
from the integral of (R + x) exp(−x²/2)/(R√(2π)) up to X. With X = −(1 − μ)R/2 the fraction is 0.0339 for the beam of comment 18. Formula (1) includes these molecules with the energy they have after their first impact. To read ⟨En′⟩ as the mean energy of departing molecules, one needs (1 − μ)u/2 ≫ σ, which is stricter than u ≫ σ.

Comment 20, at "cube at rest".
A warm cube turns the sharp threshold into a gradual one. Inside the well the molecule remains after the first impact if a w + b V < √(2D/m). The fraction that remains is P(X, R) with R = w/σ and X = [√(2D/m) − a w]/(bσ). With the well restored and Ts = 300 K, the beam of comment 16 gives 0.787, where a cube at rest would give 1. At the threshold energy itself X = 0, and the fraction is
½ − σ/(w√(2π)),
which is below one half, because faces that approach the molecule are met more often than faces that recede. In this model its value is 0.457. These fractions describe the first impact; a later impact on a warm cube can still release the molecule.

Comment 21, at "energy transfer", once more.
By (1) the molecule loses normal energy on average if 4μEn > 2μ(2 − μ)kTs, that is, if
En > (1 − μ/2) kTs.
At equality u/σ = √((2 − μ)/μ), so the point of zero mean exchange lies in the fast range if μ ≪ 1. For the masses of comment 15 this ratio is 2.46.